# Time Step and Implicitness in a Two-Temperature Carrier–Lattice Solver: test program

```python
# Two-temperature model of photoexcited carriers (c) and lattice (l):
#   Cc dTc/dt = -G (Tc - Tl),   Cl dTl/dt = +G (Tc - Tl)
# Results under test: Cc*Tc + Cl*Tl is constant, also in the implicit scheme;
# Tc - Tl decays at gamma = G (1/Cc + 1/Cl); the final temperature is the
# heat-capacity-weighted mean. Backward Euler decays at ln(1+gamma*dt)/dt.
# Cc, Cl: heat capacities, J/(cm3 K); G: coupling, J/(cm3 K ps); time in ps.
# Temperatures in the solver are rises above the ambient temperature, in K.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq


def exchange_matrix(coupling):
    return coupling * np.array([[1.0, -1.0], [-1.0, 1.0]])


def march(caps, coupling, start, dt, count, theta=1.0):
    """Theta scheme; theta = 1 backward Euler, 1/2 Crank-Nicolson, 0 explicit."""
    mass, exchange = np.diag(caps), exchange_matrix(coupling)
    left = mass + theta * dt * exchange
    right = mass - (1 - theta) * dt * exchange
    path = np.empty((count + 1, 2))
    path[0] = start
    for i in range(count):
        path[i + 1] = np.linalg.solve(left, right @ path[i])
    return path


def gap(path):
    return path[:, 0] - path[:, 1]


# ---- example: silicon layer, rough typical parameters ----
ambient = 300.0            # K
thickness = 220e-7         # cm
pairs = 1e18               # cm^-3
wavelength = 800e-9        # m
band_gap = 1.12            # eV
tau = 0.3                  # ps, energy relaxation time at fixed lattice
cap_l = 1.66               # J/(cm3 K)
kB = sc.k / sc.e           # eV/K
photon = sc.h * sc.c / wavelength / sc.e
excess = photon - band_gap
T_start = excess / (3 * kB)
cap_c = 3 * pairs * sc.k
G = cap_c / tau
caps = np.array([cap_c, cap_l])
start = np.array([T_start - ambient, 0.0])
gamma = G * (1 / cap_c + 1 / cap_l)
final_rise = caps @ start / caps.sum()
heat = cap_c * start[0]


# ---- mean carrier energy from the density of states, Maxwell statistics ----
def mean_energy_over_kT(alpha_kT):
    def dos(u):
        return np.sqrt(u * (1 + alpha_kT * u)) * (1 + 2 * alpha_kT * u)
    top = quad(lambda u: u * dos(u) * np.exp(-u), 0, 60, limit=200)[0]
    return top / quad(lambda u: dos(u) * np.exp(-u), 0, 60, limit=200)[0]


assert abs(mean_energy_over_kT(0.0) - 1.5) < 1e-6

# ---- exact solution against matrix exponential and eigenvalues ----
for c, g, s in [(caps, G, start), (np.array([1.0, 3.0]), 0.7, np.array([600.0, 50.0]))]:
    generator = -exchange_matrix(g) / c[:, None]
    rate = g * (1 / c[0] + 1 / c[1])
    eig = np.sort(np.linalg.eigvals(generator).real)
    assert abs(eig[0] / rate + 1) < 1e-10 and abs(eig[1]) < 1e-10 * rate
    for t in (0.1, 0.5, 2.0):
        mean = c @ s / c.sum()
        d = (s[0] - s[1]) * np.exp(-rate * t)
        closed = np.array([mean + c[1] * d / c.sum(), mean - c[0] * d / c.sum()])
        assert np.allclose(expm(generator * t) @ s, closed, rtol=1e-9, atol=1e-9)

# ---- conservation and decay factor of the scheme, small and large steps ----
for theta in (0.5, 0.75, 1.0):
    for z in (0.05, 3.0, 50.0):
        path = march(caps, G, start, z / gamma, 200, theta)
        assert np.max(np.abs(path @ caps - heat)) < 1e-10 * heat
        factor = (1 - (1 - theta) * z) / (1 + theta * z)
        assert abs(gap(path)[1] / gap(path)[0] - factor) < 1e-9

# ---- behaviour at a step of three relaxation times ----
big = {th: march(caps, G, start, 3 / gamma, 8, th) for th in (0.0, 0.5, 1.0)}
ratio = {th: gap(p)[1] / gap(p)[0] for th, p in big.items()}
assert abs(gap(big[0.0])[-1]) > 100 * gap(big[0.0])[0]
assert ratio[0.5] < 0 and abs(ratio[0.5]) < 1
huge = march(caps, G, start, 50 / gamma, 5)
for p in (big[1.0], huge):
    assert np.all(gap(p) > 0) and p.min() >= 0 and p.max() <= start[0]

# ---- main run, final temperature and measured rates ----
dt, count = 0.005, 2400
run = march(caps, G, start, dt, count)
drift = np.max(np.abs(run @ caps - heat)) / heat
assert drift < 1e-10
assert np.all(np.abs(run[-1] - final_rise) < 1e-8)
rng = np.random.default_rng(4)
for _ in range(6):
    c, s = rng.uniform(0.5, 5, 2), rng.uniform(0, 1000, 2)
    end = march(c, 1.0, s, 50 / (1 / c[0] + 1 / c[1]), 30)[-1]
    assert np.allclose(end, np.average(s, weights=c), rtol=1e-9)
model_end = march(np.array([1.0, 3.0]), 1.0, np.array([600.0, 0.0]), 20.0, 30)[-1]


def measured_rate(theta):
    d = gap(march(caps, G, start, dt, 300, theta))
    return np.log(d[0] / d[-1]) / (300 * dt)


rate_be, rate_cn = measured_rate(1.0), measured_rate(0.5)
z = gamma * dt
assert abs((1 - rate_be / gamma) / (z / 2) - 1) < 0.02
assert abs((rate_cn / gamma - 1) / (z**2 / 12) - 1) < 0.01

# ---- order of convergence at t = tau ----
generator = -exchange_matrix(G) / caps[:, None]
reference = (expm(generator * tau) @ start)[0]
errors = {th: [march(caps, G, start, tau / n, n, th)[-1, 0] - reference
               for n in (10, 20, 40)] for th in (1.0, 0.5)}
assert abs(errors[1.0][1] / errors[1.0][2] - 2) < 0.1
assert abs(errors[0.5][1] / errors[0.5][2] - 4) < 0.05

# ---- faulty variant: lattice gets the old exchange, carriers lose the new ----
tc, tl = start
for _ in range(count):
    tc_new = (cap_c * tc + dt * G * tl) / (cap_c + dt * G)
    tl += dt * G * (tc - tl) / cap_l
    tc = tc_new
spurious = cap_c * tc + cap_l * tl - heat
assert abs(spurious / (G * dt * (start[0] - tc)) - 1) < 1e-6

# ---- sizes of neglected effects (rough material inputs) ----
phonon = 0.063             # eV, optical phonon
absorption = 850.0         # 1/cm at 800 nm
pulse = 0.05               # ps, full width at half maximum
thermalization = 0.1       # ps, carrier-carrier
occupation = 1 / np.expm1(phonon / (kB * ambient))


def phonon_loss(T):
    """Energy loss per carrier, arbitrary unit: emission minus absorption."""
    x = phonon / (kB * T)
    emit = quad(lambda u: np.sqrt(u * (u - x)) * np.exp(-u), x, x + 60,
                epsabs=1e-11, limit=300)[0]
    absorb = quad(lambda u: np.sqrt(u * (u + x)) * np.exp(-u), 0, 60,
                  epsabs=1e-11, limit=300)[0]
    return np.sqrt(T) * ((occupation + 1) * emit - occupation * absorb)


assert abs(phonon_loss(ambient)) < 1e-6 * phonon_loss(T_start)
near = phonon_loss(ambient + 1)
coupling_ratio = [phonon_loss(T) / (T - ambient) / near
                  for T in np.linspace(ambient + 10, T_start, 40)]

w_abs = occupation * (excess + phonon)**2
w_emit = (occupation + 1) * (excess - phonon)**2
shift_phonon = phonon * (w_abs - w_emit) / (w_abs + w_emit) / (3 * kB)
absorbed = pairs * photon * sc.e * thickness                  # J/cm2
crossing = absorbed / (absorption * thickness)                # J/cm2
intensity = crossing / (pulse * 1e-12) / 1e9                  # GW/cm2
two_photon = 2.0 * intensity / (2 * absorption)               # 2 cm/GW
shift_two = two_photon * photon / (3 * kB)
shift_free = 0.5 * 5e-18 * pairs / absorption * photon / (3 * kB)
sigma = pulse / np.sqrt(8 * np.log(2))
pulse_effect = np.expm1(sigma**2 / (2 * tau**2))
nonparabolic = mean_energy_over_kT(0.5 * kB * T_start) / 1.5 - 1


def fermi(power, eta):
    return quad(lambda u: u**power / (1 + np.exp(u - eta)), 0, 60, limit=200)[0]


hole_states = 2e-6 * (0.81 * sc.m_e * sc.k * ambient / (2 * np.pi * sc.hbar**2))**1.5
eta = brentq(lambda e: 2 / np.sqrt(np.pi) * fermi(0.5, e) - pairs / hole_states, -15, 5)
degeneracy = fermi(1.5, eta) / (1.5 * fermi(0.5, eta)) - 1

cell = (0.543e-9)**3 / 4                                       # m3
q_max = 2 * np.sqrt(2 * 0.3 * sc.m_e * excess / 2 * sc.e) / sc.hbar
zone_share = q_max**3 * cell / (6 * np.pi**2)
x = phonon / (kB * ambient)
cap_optical = 3 * sc.k / (cell * 1e6) * x**2 * np.exp(x) / np.expm1(x)**2
cap_hot = zone_share * cap_optical
hot_rise = heat / (cap_c + cap_hot)

window = 10 * tau
surface_time = thickness / (2 * 1e4) * 1e12                    # ps
auger_time = 1e12 / (4e-31 * pairs**2)                         # ps
recombined = window * (1 / surface_time + 1 / auger_time)
late_rise = pairs * (band_gap + 3 * kB * ambient) * sc.e / cap_l
effusivity = np.sqrt(0.014 * 1.6)                              # J/(cm2 K s^0.5)
oxide_loss = 2 * effusivity * np.sqrt(window * 1e-12 / np.pi) / (cap_l * thickness)
reflect = (3.7 - 1.45) / (3.7 + 1.45)
contrast = 2 * reflect / (1 + reflect**2)
wave_q = 4 * np.pi * 3.7 / (wavelength * 100)                  # 1/cm
smoothing = 1e12 / (wave_q**2 * 0.9)                           # ps

# ---- output ----
print(f"Layer {thickness*1e7:.0f} nm, pairs {pairs:.1e} cm^-3, ambient {ambient:.0f} K")
print(f"Wavelength {wavelength*1e9:.0f} nm, photon {photon:.4f} eV, gap {band_gap:.2f} eV")
print(f"Excess energy per pair {excess:.4f} eV; relaxation time tau {tau:.2f} ps")
print(f"Carrier start temperature {T_start:.1f} K")
print(f"Heat capacities: carriers {cap_c:.4e}, lattice {cap_l:.2f} J/(cm3 K)")
print(f"Coupling G {G*1e12:.4e} W/(cm3 K)")
print(f"Carrier heat above ambient {heat:.5f} J/cm3")
print(f"Exact relaxation rate gamma {gamma:.6f} 1/ps")
print(f"Weighted final temperature {ambient+final_rise:.5f} K")
print(f"Final rise: formula {final_rise*1e3:.4f} mK, solver {run[-1,1]*1e3:.4f} mK")
print(f"Time step {dt*1e3:.1f} fs, steps {count}, gamma*dt {z:.6f}")
print(f"Largest relative energy drift {drift:.1e}")
print(f"Measured rate, backward Euler {rate_be:.6f} 1/ps")
print(f"Measured rate, Crank-Nicolson {rate_cn:.6f} 1/ps")
print("t (ps): Tc backward Euler (K), Tc exact (K), lattice rise solver (mK)")
for t in (0.0, 0.15, 0.3, 0.6, 1.2, 3.0):
    i = round(t / dt)
    exact = ambient + (expm(generator * t) @ start)[0]
    print(f"  {t:.2f}: {ambient+run[i,0]:.2f}, {exact:.2f}, {run[i,1]*1e3:.3f}")
print("Tc error at t = tau for steps of 30, 15, 7.5 fs (K):")
print("  backward Euler " + ", ".join(f"{e:.3f}" for e in errors[1.0]))
print("  Crank-Nicolson " + ", ".join(f"{e:.4f}" for e in errors[0.5]))
print(f"Factor per step at gamma*dt = 3: explicit {ratio[0.0]:.3f}, "
      f"Crank-Nicolson {ratio[0.5]:.3f}, backward Euler {ratio[1.0]:.3f}")
print(f"Faulty lagged exchange: spurious energy {100*spurious/heat:.3f} % of carrier heat")
print(f"Capacities 1:3, rises 600 and 0 K: final rise {model_end[0]:.3f} K")
print("Neglected effects, rough sizes:")
print(f"  heat lost within thermalization time {thermalization:.1f} ps: "
      f"{100*(1-np.exp(-thermalization/tau)):.0f} %")
print(f"  pulse of {pulse*1e3:.0f} fs: later amplitude changed by {100*pulse_effect:.2f} %")
print(f"  start temperature shift, phonon-assisted absorption with a single phonon energy: {shift_phonon:.0f} K")
print(f"  start temperature shift, two-photon absorption of a rectangular pulse: {shift_two:.0f} K")
print(f"  start temperature shift, free-carrier absorption {shift_free:.0f} K")
print(f"  absorbed fluence {absorbed*1e6:.2f} uJ/cm2, crossing {crossing*1e6:.0f} uJ/cm2")
print(f"  nonparabolic electron energy at start {100*nonparabolic:+.0f} %")
print(f"  degenerate hole energy at ambient, parabolic band: {100*degeneracy:+.1f} %")
print(f"  coupling relative to near-ambient value, single phonon energy and parabolic bands: {min(coupling_ratio):.2f}"
      f" to {max(coupling_ratio):.2f}")
print(f"  hot optical phonons, uniform heating assumed: zone share {100*zone_share:.1f} %, rise {hot_rise:.0f} K")
print(f"  pairs recombined in {window:.0f} ps: {100*recombined:.2f} %")
print(f"  later lattice rise from recombination without heat loss: {late_rise*1e3:.0f} mK")
print(f"  heat into oxide through one face of a uniformly heated layer in {window:.0f} ps: at most {100*oxide_loss:.1f} %")
print(f"  standing-wave contrast of absorption for thick oxide {contrast:.2f}, lattice smoothing by Fourier diffusion, too fast at this fringe period, {smoothing:.1f} ps")
print("finished without a failed check")
```

It prints:

```
Layer 220 nm, pairs 1.0e+18 cm^-3, ambient 300 K
Wavelength 800 nm, photon 1.5498 eV, gap 1.12 eV
Excess energy per pair 0.4298 eV; relaxation time tau 0.30 ps
Carrier start temperature 1662.6 K
Heat capacities: carriers 4.1419e-05, lattice 1.66 J/(cm3 K)
Coupling G 1.3806e+08 W/(cm3 K)
Carrier heat above ambient 0.05644 J/cm3
Exact relaxation rate gamma 3.333417 1/ps
Weighted final temperature 300.03400 K
Final rise: formula 33.9968 mK, solver 33.9968 mK
Time step 5.0 fs, steps 2400, gamma*dt 0.016667
Largest relative energy drift 5.1e-14
Measured rate, backward Euler 3.305942 1/ps
Measured rate, Crank-Nicolson 3.333494 1/ps
t (ps): Tc backward Euler (K), Tc exact (K), lattice rise solver (mK)
  0.00: 1662.55, 1662.55, 0.000
  0.15: 1129.84, 1126.43, 13.292
  0.30: 805.41, 801.26, 21.387
  0.60: 487.49, 484.42, 29.320
  1.20: 325.82, 324.99, 33.353
  3.00: 300.10, 300.10, 33.995
Tc error at t = tau for steps of 30, 15, 7.5 fs (K):
  backward Euler 24.068, 12.277, 6.201
  Crank-Nicolson -0.4182, -0.1045, -0.0261
Factor per step at gamma*dt = 3: explicit -2.000, Crank-Nicolson -0.200, backward Euler 0.250
Faulty lagged exchange: spurious energy 1.667 % of carrier heat
Capacities 1:3, rises 600 and 0 K: final rise 150.000 K
Neglected effects, rough sizes:
  heat lost within thermalization time 0.1 ps: 28 %
  pulse of 50 fs: later amplitude changed by 0.25 %
  start temperature shift, phonon-assisted absorption with a single phonon energy: -177 K
  start temperature shift, two-photon absorption of a rectangular pulse: 41 K
  start temperature shift, free-carrier absorption 18 K
  absorbed fluence 5.46 uJ/cm2, crossing 292 uJ/cm2
  nonparabolic electron energy at start +16 %
  degenerate hole energy at ambient, parabolic band: +1.0 %
  coupling relative to near-ambient value, single phonon energy and parabolic bands: 0.92 to 1.13
  hot optical phonons, uniform heating assumed: zone share 1.2 %, rise 7 K
  pairs recombined in 3 ps: 0.27 %
  later lattice rise from recombination without heat loss: 116 mK
  heat into oxide through one face of a uniformly heated layer in 3 ps: at most 0.8 %
  standing-wave contrast of absorption for thick oxide 0.73, lattice smoothing by Fourier diffusion, too fast at this fringe period, 3.3 ps
finished without a failed check
```
